# Response of a Growing Step Train to One Displaced Step: verification in Python

```python
"""
Result under test: in an infinite train of growing steps with linear velocity law
  dx_n/dt = (F/2)[(1+b)(x_{n+1}-x_n) + (1-b)(x_n-x_{n-1})],   |b| < 1,
a step displaced by A has, relative to its steadily moving undisturbed position,
  u_0(t) = A exp(-b F t) J0(F t sqrt(1-b^2)).
Symbols: F deposition rate (bilayers/s), b attachment asymmetry, n step number
increasing downhill, l terrace width, tau = F t deposited bilayers.
d_low, d_up: attachment lengths for reaching a step from its lower or upper side.
Coverage theta counts adatoms in units of a full bilayer; D is their diffusivity.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import jv, jn_zeros


def bessel_pattern(n, tau, b):
    """Displacement of step n for unit initial displacement of step 0."""
    n = np.asarray(n)
    s = np.sqrt(1 - b*b)
    r = np.sqrt((1 + b)/(1 - b))
    return np.exp(-b*tau)*(-1.0)**n*r**(-n.astype(float))*jv(n, s*tau)


def ring_matrix(size, b):
    """Linear velocity law applied to each unit displacement, with F = 1."""
    u = np.eye(size)
    ahead = np.roll(u, -1, axis=0) - u
    behind = np.roll(ahead, 1, axis=0)
    return 0.5*((1 + b)*ahead + (1 - b)*behind)


# Bessel pattern, sums and centroids against the matrix exponential
size, centre = 101, 50
numbers = np.arange(size) - centre
alternating = (-1.0)**numbers
worst_pattern = 0.0
for b in (-0.6, -0.3, 0.0, 0.3, 0.9):
    matrix = ring_matrix(size, b)
    k = 2*np.pi*7/size
    wave = np.exp(1j*k*numbers)
    rate = -b*(1 - np.cos(k)) + 1j*np.sin(k)
    assert np.allclose(matrix @ wave, rate*wave, atol=1e-12)
    for tau in (1.0, 4.0, 9.0):
        u = expm(tau*matrix)[:, centre]
        error = np.max(np.abs(u - bessel_pattern(numbers, tau, b)))
        worst_pattern = max(worst_pattern, error/np.max(np.abs(u)))
        if abs(b) < 0.5:
            stag = np.sum(alternating*u)
            assert abs(np.sum(u) - 1) < 1e-8
            assert abs(np.sum(numbers*u) + tau) < 1e-6
            assert abs(stag/np.exp(-2*b*tau) - 1) < 1e-6
            assert abs(np.sum(numbers*alternating*u)/stag - tau) < 1e-5
assert worst_pattern < 1e-9
for b in (-1.0, 1.0):
    u = expm(3.0*ring_matrix(size, b))[centre, centre]
    assert abs(u/np.exp(-3.0*b) - 1) < 1e-9

# Late-time form against a direct sum over Fourier modes
b, tau = 0.1, 30.0
k = 2*np.pi*np.arange(512)/512
mode_sum = np.mean(np.exp(tau*(-b*(1 - np.cos(k)) + 1j*np.sin(k)))).real
s = np.sqrt(1 - b*b)
envelope = np.exp(-b*tau)*np.sqrt(2/(np.pi*s*tau))
assert abs(mode_sum - envelope*np.cos(s*tau - np.pi/4)) < 0.01*envelope

# Example: rough parameters in the regime of Si(111) growth near 1000 K
temperature = 1000.0       # K
lattice = 0.543            # nm
miscut = 0.5               # degrees
F = 0.05                   # bilayers/s
D = 1.0e6                  # nm2/s
theta_eq = 0.02            # equilibrium adatom coverage
short_d, long_d = 10.0, 60.0    # nm
A0 = 1.0                   # nm, initial displacement
repulsion = 0.04           # eV nm, energy per length = repulsion/l^2
stiffness = 0.3            # eV/nm, also used as step free energy
sublimation_energy = 4.6   # eV
sublimation_prefactor = 1e16    # bilayers/s
duration = 100.0           # s
kT = const.k*temperature/const.e
height = lattice/np.sqrt(3)
atom_area = np.sqrt(3)*lattice**2/8
l = height/np.tan(np.radians(miscut))
total_d = short_d + long_d


def to_upper_end(width, d_low, d_up):
    """Rate (nm/s) at which a terrace feeds the step at its upper end."""
    return F*width*(width/2 + d_up)/(width + d_low + d_up)


def terrace_numerical(width, d_low, d_up, cells=300):
    """Finite-volume diffusion: two attachment rates and excess coverage."""
    h = width/cells
    matrix = np.zeros((cells, cells))
    for i in range(cells - 1):
        matrix[i, i] += D/h
        matrix[i + 1, i + 1] += D/h
        matrix[i, i + 1] -= D/h
        matrix[i + 1, i] -= D/h
    g_low, g_up = D/(h/2 + d_low), D/(h/2 + d_up)
    matrix[0, 0] += g_low
    matrix[-1, -1] += g_up
    theta = np.linalg.solve(matrix, np.full(cells, F*h))
    return g_low*theta[0], g_up*theta[-1], theta


def asymmetry(width, d_low, d_up):
    return (d_up**2 - d_low**2)/(width + d_low + d_up)**2


cases = {"normal": (short_d, long_d), "inverse": (long_d, short_d)}
b_value = {}
peak_excess = 0.0
for name, (d_low, d_up) in cases.items():
    j_low, j_up, theta = terrace_numerical(l, d_low, d_up)
    assert abs(j_low/to_upper_end(l, d_low, d_up) - 1) < 1e-4
    plus = terrace_numerical(l + 0.5, d_low, d_up)[0]
    minus = terrace_numerical(l - 0.5, d_low, d_up)[0]
    b_value[name] = asymmetry(l, d_low, d_up)
    assert abs(2*(plus - minus)/F - 1 - b_value[name]) < 1e-3
    uphill = d_up*j_up - d_low*j_low
    expected = F*l*l*(d_up - d_low)/(2*(l + total_d))
    assert abs(uphill/expected - 1) < 1e-3
    peak_excess = max(peak_excess, np.max(theta))


def nonlinear_train(d_low, d_up, amplitude):
    """Diffusion-fed train, displacements in the frame of the uniform train."""
    def velocity(t, u):
        ahead = l + np.roll(u, -1) - u
        behind = np.roll(ahead, 1)
        from_ahead = to_upper_end(ahead, d_low, d_up)
        from_behind = F*behind - to_upper_end(behind, d_low, d_up)
        return from_ahead + from_behind - F*l
    start = np.zeros(81)
    start[40] = amplitude
    return solve_ivp(velocity, (0, duration), start, method="DOP853",
                     rtol=1e-9, atol=1e-12, dense_output=True)


times = np.linspace(0, duration, 6)
steps = np.arange(-40, 41)
return_time, full_result, smallest_gap = {}, {}, {}
worst_small = 0.0
for name, (d_low, d_up) in cases.items():
    b = b_value[name]
    small = nonlinear_train(d_low, d_up, 1e-3)
    assert small.success
    for t in times:
        predicted = bessel_pattern(steps, F*t, b)
        error = np.max(np.abs(small.sol(t)/1e-3 - predicted))
        worst_small = max(worst_small, error/np.max(np.abs(predicted)))
    return_time[name] = jn_zeros(0, 1)[0]/(F*np.sqrt(1 - b*b))
    crossing = brentq(lambda t: small.sol(t)[40], 30, 70)
    assert abs(crossing/return_time[name] - 1) < 2e-3
    full = nonlinear_train(d_low, d_up, A0)
    assert full.success
    full_result[name] = full.sol(duration)
    u = full_result[name]
    smallest_gap[name] = np.min(l + np.roll(u, -1) - u)
assert worst_small < 2e-3

# Time at which the linear solution makes neighbouring steps meet, b < 0
b_inv = b_value["inverse"]
scan_steps = np.arange(-40, 61)
meeting_time = None
for t in np.arange(1.0, 401.0):
    u = A0*bessel_pattern(scan_steps, F*t, b_inv)
    if np.min(l + np.diff(u)) <= 0:
        meeting_time = t
        break
assert meeting_time is not None and meeting_time > duration

# Repulsion: derived pairing relaxation rate against a numerical energy gradient
b_abs = abs(b_inv)
K = 6*repulsion*atom_area*D*theta_eq/(kT*l**4*(l + total_d))


def train_energy(u):
    return np.sum(repulsion/(l + np.roll(u, -1) - u)**2)


pair = 0.3*(-1.0)**np.arange(8)
mu = np.zeros(8)
for i in range(8):
    shift = np.zeros(8)
    shift[i] = 0.05
    slope = (train_energy(pair + shift) - train_energy(pair - shift))/0.1
    mu[i] = atom_area*slope
mobility = D*theta_eq/(kT*(l + total_d))
pair_rate = mobility*(np.roll(mu, 1) - 2*mu + np.roll(mu, -1))/pair
assert np.allclose(pair_rate, -16*K, rtol=0.01)
repulsion_ratio = 16*K/(2*b_abs*F)

# Harmonic estimate of one step's equilibrium wandering between fixed neighbours;
# the full repulsion confines the step more tightly
curvature = 12*repulsion/l**4
wander = np.sqrt(kT/(2*np.sqrt(curvature*stiffness)))
q0 = np.sqrt(curvature/stiffness)
integral = quad(lambda x: 1/(1 + x*x), -np.inf, np.inf)[0]
variance = kT*q0*integral/(2*np.pi*curvature)
assert abs(variance/wander**2 - 1) < 1e-8
b_wide = asymmetry(l + wander, short_d, long_d)
b_narrow = asymmetry(l - wander, short_d, long_d)

# Long-wave in-phase meandering for the normal case: rate = B q^2 - C q^4
B = F*l*l*(long_d - short_d)/(2*(l + total_d))
C = l*D*theta_eq*atom_area*stiffness/kT
meander_exponent = B*B/(4*C)*duration
meander_wavelength = 2*np.pi*np.sqrt(2*C/B)
supersaturation = peak_excess/theta_eq
critical_radius = atom_area*stiffness/(kT*np.log1p(supersaturation))
sublimation = sublimation_prefactor*np.exp(-sublimation_energy/kT)

print(f"Temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"Lattice constant: {lattice:.3f} nm; miscut: {miscut:.1f} degrees")
print(f"Bilayer height: {height:.4f} nm; terrace width l: {l:.2f} nm")
print(f"Deposition rate F: {F:.3f} bilayers/s")
print(f"Uniform train speed F l: {F*l:.3f} nm/s")
print(f"Attachment lengths: {short_d:.0f} and {long_d:.0f} nm")
print(f"Initial displacement: {A0:.1f} nm")
for name in cases:
    b = b_value[name]
    d_low, d_up = cases[name]
    share = to_upper_end(l, d_low, d_up)/(F*l)
    print(f"{name}: d_low {d_low:.0f} nm, d_up {d_up:.0f} nm")
    print(f"{name}: b {b:+.4f}; sqrt(1-b^2) {np.sqrt(1-b*b):.4f}")
    print(f"{name}: actual share to upper-end step {share:.4f}")
    print(f"{name}: simple difference of shares {2*share-1:+.4f}")
    print(f"{name}: first return {return_time[name]:.2f} s")
print("Original step: time (s), bilayers, normal (nm), inverse (nm)")
for t in times:
    vals = [A0*float(bessel_pattern(0, F*t, b_value[x])) for x in cases]
    print(f"  {t:5.0f} {F*t:5.1f} {vals[0]:+9.4f} {vals[1]:+9.4f}")
print(f"At {duration:.0f} s: step n, normal (nm), inverse (nm)")
for n in range(-7, 8):
    vals = [A0*float(bessel_pattern(n, F*duration, b_value[x])) for x in cases]
    print(f"  {n:+d} {vals[0]:+9.4f} {vals[1]:+9.4f}")
for name in cases:
    print(f"{name}, nonlinear: original step {full_result[name][40]:+.4f} nm, "
          f"smallest terrace {smallest_gap[name]:.2f} nm")
print(f"Inverse, linear theory: steps meet at about {meeting_time:.0f} s")
print(f"Largest relative errors: matrix {worst_pattern:.1e}, "
      f"small-displacement train {worst_small:.1e}")
print(f"Rough inputs: D {D:.1e} nm2/s, adatom coverage {theta_eq:.2f}")
print(f"Rough inputs: repulsion {repulsion:.2f} eV nm, "
      f"stiffness {stiffness:.1f} eV/nm")
print(f"Repulsion rate / pairing rate, straight and nearly even steps: {repulsion_ratio:.4f}")
print(f"Thermal wandering, harmonic estimate: {wander:.1f} nm; b at l+/-this: "
      f"{b_wide:.3f}, {b_narrow:.3f}")
print(f"Meander: exponent in {duration:.0f} s {meander_exponent:.3f}, "
      f"wavelength {meander_wavelength:.0f} nm")
print(f"Swept adatoms, scale coverage/|b|: {theta_eq/b_abs:.3f}")
print(f"Quasistatic parameter F l^2/D: {F*l*l/D:.1e}")
print(f"Peak supersaturation: {supersaturation:.4f}; "
      f"critical island radius: {critical_radius:.0f} nm")
print(f"Sublimation/deposition: {sublimation/F:.1e}")
print("every check passed")
```

Running it gives:

```
Temperature: 1000 K; kT: 0.0862 eV
Lattice constant: 0.543 nm; miscut: 0.5 degrees
Bilayer height: 0.3135 nm; terrace width l: 35.92 nm
Deposition rate F: 0.050 bilayers/s
Uniform train speed F l: 1.796 nm/s
Attachment lengths: 10 and 60 nm
Initial displacement: 1.0 nm
normal: d_low 10 nm, d_up 60 nm
normal: b +0.3119; sqrt(1-b^2) 0.9501
normal: actual share to upper-end step 0.7360
normal: simple difference of shares +0.4720
normal: first return 50.62 s
inverse: d_low 60 nm, d_up 10 nm
inverse: b -0.3119; sqrt(1-b^2) 0.9501
inverse: actual share to upper-end step 0.2640
inverse: simple difference of shares -0.4720
inverse: first return 50.62 s
Original step: time (s), bilayers, normal (nm), inverse (nm)
      0   0.0   +1.0000   +1.0000
     20   1.0   +0.5759   +1.0748
     40   2.0   +0.1510   +0.5257
     60   3.0   -0.0805   -0.5232
     80   4.0   -0.1156   -1.4020
    100   5.0   -0.0536   -1.2131
At 100 s: step n, normal (nm), inverse (nm)
  -7   +0.0816   +0.0202
  -6   +0.1550   +0.0730
  -5   +0.2407   +0.2162
  -4   +0.2857   +0.4892
  -3   +0.2222   +0.7254
  -2   +0.0534   +0.3323
  -1   -0.0840   -0.9967
  +0   -0.0536   -1.2131
  +1   +0.0440   +1.9005
  +2   +0.0147   +1.2082
  +3   -0.0320   -5.0285
  +4   +0.0216   +6.4662
  +5   -0.0096   -5.4484
  +6   +0.0032   +3.5078
  +7   -0.0009   -1.8467
normal, nonlinear: original step -0.0534 nm, smallest terrace 35.76 nm
inverse, nonlinear: original step -1.1999 nm, smallest terrace 23.91 nm
Inverse, linear theory: steps meet at about 140 s
Largest relative errors: matrix 1.0e-13, small-displacement train 1.0e-05
Rough inputs: D 1.0e+06 nm2/s, adatom coverage 0.02
Rough inputs: repulsion 0.04 eV nm, stiffness 0.3 eV/nm
Repulsion rate / pairing rate, straight and nearly even steps: 0.0103
Thermal wandering, harmonic estimate: 12.1 nm; b at l+/-this: 0.251, 0.398
Meander: exponent in 100 s 0.036, wavelength 910 nm
Swept adatoms, scale coverage/|b|: 0.064
Quasistatic parameter F l^2/D: 6.5e-05
Peak supersaturation: 0.0015; critical island radius: 145 nm
Sublimation/deposition: 1.3e-06
every check passed
```
